\section*{Log-periodic Dirac–Coulomb levels for Zα above one}

\section{A spectrum that returns}

Let one electron move in the field of charge $Z=170$, with the charge spread over a shell of radius $R$. For $R=2.0\times10^{-4}$ angstrom the lowest bound $s_{1/2}$ level lies at $-215718$ eV, rest energy included. If the shell is made $72.19$ times smaller, the lowest bound level is at $-216211$ eV, and after another such reduction at $-216218$ eV. This looks like convergence to the point nucleus. Yet at $R=4.517\times10^{-9}$ angstrom, which lies between the third and fourth members of the same sequence, the lowest bound level is at $+109940$ eV. For small $R$ the spectrum is periodic in $\ln R$, up to corrections that vanish with $R$, and the first three radii were one period apart.

\section{Equations and conventions}

Atomic units are used in the algebra, with $c=1/\alpha$ and $\zeta=Z\alpha=Z/c$. The energy $E$ includes the rest energy $c^2$, and $\varepsilon=E/c^2$. Bound levels lie in the gap $-c^2<E<c^2$. With $G$ and $F$ equal to $r$ times the large and small radial components, the Dirac equation for quantum number $\kappa$ reads
\begin{align}
G'&=-\frac{\kappa}{r}G+\frac{E+c^2-V}{c}F,\label{G}\\
F'&=\frac{\kappa}{r}F-\frac{E-c^2-V}{c}G .\label{F}
\end{align}
Here $\kappa=-1$ is $s_{1/2}$ and $\kappa=+1$ is $p_{1/2}$. For $r>R$, $V=-Z/r$. For $r<R$, $V=-(Z/R)\,w(r/R)$ with a bounded shape $w$ that stays fixed as $R$ changes; the shell has $w=1$. Other electrons, radiative corrections and nuclear structure are left out.

\section{Oscillation at the origin}

For $r\to0$ in the pure Coulomb field, $Z/r$ dominates $E\pm c^2$, so
\begin{equation}
rG'=-\kappa G+\zeta F,\qquad rF'=\kappa F-\zeta G .\label{near}
\end{equation}
Applying $r\,d/dr$ to the first equation and inserting both gives
\begin{equation}
\Big(r\frac{d}{dr}\Big)^2G=-\kappa(-\kappa G+\zeta F)+\zeta(\kappa F-\zeta G)=(\kappa^2-\zeta^2)G .
\end{equation}
If $\zeta>|\kappa|$, the powers are $r^{\pm i\nu}$ with $\nu=\sqrt{\zeta^2-\kappa^2}$, and every real solution is
\begin{equation}
G=A\cos\Phi,\quad F=\frac{rG'+\kappa G}{\zeta}=\frac{A}{\zeta}(\kappa\cos\Phi-\nu\sin\Phi),\quad \Phi=\nu\ln r+\theta .\label{cos}
\end{equation}
Both independent solutions are bounded, hence square integrable at the origin, and neither is smaller than the other. The condition ``take the regular solution'' selects nothing. For $1<\zeta<2$ this concerns the channels $|\kappa|=1$.

The same fact can be read from the angle $\varphi$ defined by $\tan\varphi=F/G$. From $\varphi'=(GF'-FG')/(G^2+F^2)$ and (\ref{G})--(\ref{F}) with $V=-Z/r$,
\begin{equation}
\frac{d\varphi}{d\ln r}=\kappa\sin2\varphi-\zeta-cr(\varepsilon-\cos2\varphi).\label{angle}
\end{equation}
At small $r$ the last term drops out. For $\zeta>|\kappa|$ the rest is always negative, so the angle never settles. It turns by $\pi$ in the logarithmic interval
\begin{equation}
\int_0^{\pi}\!\frac{d\varphi}{\zeta-\kappa\sin2\varphi}
=\int_{-\infty}^{\infty}\!\frac{dt}{\zeta t^2-2\kappa t+\zeta}
=\int_{-\infty}^{\infty}\!\frac{dt}{\zeta(t-\kappa/\zeta)^2+\nu^2/\zeta}=\frac{\pi}{\nu},
\end{equation}
where $t=\tan\varphi$. For $Z=170$, $\zeta=1.24055$ and $\nu=0.734142$, so $\pi/\nu=4.2793$ and $e^{\pi/\nu}=72.19$, the factor met above.

\section{Matching at the cutoff}

Inside the charge put $x=r/R$. Equation (\ref{G}) becomes
\begin{equation}
\frac{dG}{dx}=-\frac{\kappa}{x}G+\big[\zeta w(x)+cR(\varepsilon+1)\big]F ,
\end{equation}
and (\ref{F}) has $\zeta w+cR(\varepsilon-1)$ in the same way. As $cR\to0$ both energy and radius disappear. The ratio $F/G$ at the surface therefore tends to a number $\rho_0$ that depends on $\zeta$, $\kappa$ and $w$ alone.

For the shell and $\kappa=-1$ the limiting equations are $G'=G/x+\zeta F$ and $F'=-F/x-\zeta G$. Differentiating the first,
\begin{equation}
G''=\frac{G'}{x}-\frac{G}{x^2}-\frac{\zeta F}{x}-\zeta^2G=-\zeta^2G,
\end{equation}
because $\zeta F=G'-G/x$ cancels the first two terms. The solution vanishing at $x=0$ is $\sin\zeta x$, and
\begin{equation}
\rho_0=\frac{G'(1)-G(1)}{\zeta G(1)}=\cot\zeta-\frac1\zeta .
\end{equation}

Outside, let $\theta(E)$ be the phase of the solution that decays at infinity. Equating $F/G$ from (\ref{cos}) to $\rho_0$ gives $-\nu\tan\Phi(R)=\zeta\rho_0-\kappa$, or
\begin{equation}
\nu\ln R+\theta(E)=-\eta+m\pi,\qquad \eta=\arctan\frac{\zeta\rho_0-\kappa}{\nu},\label{quant}
\end{equation}
with integer $m$. For the shell with $\kappa=-1$, $\eta=\arctan(\zeta\cot\zeta/\nu)$. Replacing $R$ by $Re^{-\pi/\nu}$ lowers the left side by $\pi$, which a change of $m$ by one absorbs. The set of solutions $E$ is unchanged.

Equation (\ref{quant}) is the leading order in $cR$. The term neglected in (\ref{angle}) is proportional to $cr$, and its integral over $\ln r$ up to $R$ is of order $cR$; the interior correction has the same order. At a fixed position in the period, the error of a level should thus shrink by $e^{\pi/\nu}$ per period. For the lowest level, the change from the second to the third radius is about $72$ times the change from the third to the fourth. The latter is only $0.09$ eV, so integration error limits further digits of this ratio.

\section{The phase of the decaying solution}

Set $a=\sqrt{1+\varepsilon}$, $b=\sqrt{1-\varepsilon}$, $\lambda=cab$, $N=\zeta\varepsilon/(ab)$ and $K=\zeta/(ab)$. Write $G=a(u+v)$ and $F=b(u-v)$. Then
\begin{align}
\frac{G'}{a}&=-\frac{\kappa}{r}(u+v)+\Big(\lambda+\frac{\zeta b}{ar}\Big)(u-v),\\
\frac{F'}{b}&=\frac{\kappa}{r}(u-v)+\Big(\lambda-\frac{\zeta a}{br}\Big)(u+v).
\end{align}
Half the sum and half the difference, with $b/a-a/b=-2\varepsilon/(ab)$ and $b/a+a/b=2/(ab)$, are
\begin{align}
u'&=\Big(\lambda-\frac Nr\Big)u-\frac{K+\kappa}{r}v,\\
v'&=-\Big(\lambda-\frac Nr\Big)v+\frac{K-\kappa}{r}u .
\end{align}
The second gives $u=[rv'+(\lambda r-N)v]/(K-\kappa)$; the divisor is positive since $K\ge\zeta>|\kappa|$. Insertion into the first yields
\begin{equation}
rv''+v'+\lambda v-\frac{(\lambda r-N)^2}{r}v+\frac{K^2-\kappa^2}{r}v=0 .
\end{equation}
Since $K^2-N^2=\zeta^2$, the $1/r$ terms without $\lambda$ combine to $\nu^2v/r$. With $x=2\lambda r$ and $v=x^{-1/2}W$,
\begin{equation}
\frac{d^2W}{dx^2}+\Big[-\frac14+\frac{N+\frac12}{x}+\frac{\frac14+\nu^2}{x^2}\Big]W=0 .
\end{equation}
This is Whittaker's equation, and its decaying solution is $W_{N+1/2,\,i\nu}(x)$. The standard connection formula for this function gives at small $x$
\begin{equation}
v\simeq2\,\mathrm{Re}\,[Cx^{i\nu}],\qquad C=\frac{\Gamma(-2i\nu)}{\Gamma(-N-i\nu)} .
\end{equation}
On $x^{i\nu}$ the operator $r\,d/dr$ gives $i\nu$. Using $(N-i\nu)(N+i\nu)=K^2-\kappa^2$,
\begin{equation}
u\simeq2\,\mathrm{Re}\Big[\frac{i\nu-N}{K-\kappa}Cx^{i\nu}\Big]
=-2\,\mathrm{Re}\Big[\frac{K+\kappa}{N+i\nu}Cx^{i\nu}\Big].
\end{equation}
Adding $u$ and $v$, and using $\Gamma(1-N-i\nu)=-(N+i\nu)\Gamma(-N-i\nu)$,
\begin{equation}
G\simeq2a\,\mathrm{Re}[Bx^{i\nu}],\qquad
B=\frac{\Gamma(-2i\nu)\,(K+\kappa-N-i\nu)}{\Gamma(1-N-i\nu)} .
\end{equation}
Comparison with (\ref{cos}) gives
\begin{equation}
A=2a|B|,\qquad \theta(E)=\nu\ln2\lambda+\arg B .\label{theta}
\end{equation}
Amplitude and phase were tested against the Whittaker functions at $\varepsilon=-0.6$ and $0.3$. The levels from (\ref{quant}) and (\ref{theta}) were tested against direct integration of (\ref{angle}); at $R=5.317\times10^{-10}$ angstrom both give $-216217.8$, $293515.5$ and $429250.7$ eV.

Near the upper edge, $N\to\infty$. The reflection formula gives $1/\Gamma(1-N-i\nu)=\Gamma(N+i\nu)\sin[\pi(N+i\nu)]/\pi$. The sine contributes $-\pi N$ plus a bounded phase. The phase $\nu\ln N$ of the Gamma function cancels against $\nu\ln2\lambda$, since $\lambda=Z\varepsilon/N$. So $\theta=-\pi N$ plus a bounded term. Successive levels differ by about one unit in $N$, with $E\simeq c^2-Z^2/(2N^2)$: the Rydberg series survives at every $R$, and the cutoff shifts its quantum defect.

\section{Levels fall as the cutoff shrinks}

Let $D=G\,\partial_EF-F\,\partial_EG$ for the decaying solution. Differentiating (\ref{G}) and (\ref{F}) with respect to $E$ adds the terms $F/c$ and $-G/c$. In $D'$ all other terms cancel in pairs, leaving
\begin{equation}
D'=-\frac{G^2+F^2}{c},\qquad D(R)=\frac1c\int_R^\infty(G^2+F^2)\,dr>0 .\label{D}
\end{equation}
Also $D=G^2\,\partial_E(F/G)$. From (\ref{cos}), $\partial_E(F/G)=-\nu\theta'(E)/(\zeta\cos^2\Phi)$ and $G^2=A^2\cos^2\Phi$, so $D=-\nu A^2\theta'(E)/\zeta$. Hence $\theta'(E)<0$. Differentiating (\ref{quant}) at fixed $m$,
\begin{equation}
\frac{dE}{d\ln R}=-\frac{\nu}{\theta'(E)}=\frac{\nu^2cA^2}{\zeta\int_0^\infty(G^2+F^2)\,dr}>0 .\label{slope}
\end{equation}
The lower limit may be set to zero at this order because $G$ and $F$ are bounded. The slope is set by the density near the nucleus, which is where the potential changes.

For the second level at $R=3.838\times10^{-8}$ angstrom, (\ref{slope}) gives $57437$ eV and finite differences of integrated levels give $57438$ eV. A reduction of $R$ by one per cent lowers this level by about $0.58$ keV, although $R$ is already about $10^{-5}$ of the reduced Compton length, $3.862\times10^{-3}$ angstrom. The slope does not tend to zero with $R$; it repeats.

During one period each level falls to the former place of the level below it, and the lowest leaves the gap at $-c^2$. It is then no longer a bound state and is not followed further here.

\section{Radii at which levels leave the gap}

At $E=-c^2$ the exterior equations are $rG'=-\kappa G+\zeta F$ and $rF'=\kappa F+(2cr-\zeta)G$. With $\zeta F=rG'+\kappa G$ and $c\zeta=Z$,
\begin{align}
\Big(r\frac{d}{dr}\Big)^2G&=-\kappa rG'+\kappa(rG'+\kappa G)+\zeta(2cr-\zeta)G\notag\\
&=(2Zr-\nu^2)G .
\end{align}
For $z=\sqrt{8Zr}$ one has $r\,d/dr=\frac12z\,d/dz$, and the equation becomes $(z\,d/dz)^2G=(z^2-4\nu^2)G$. The decaying solution is the modified Bessel function $K_{2i\nu}(z)$. At small $z$,
\begin{equation}
K_{2i\nu}(z)\simeq\mathrm{Re}\Big[\Gamma(2i\nu)\Big(\frac z2\Big)^{-2i\nu}\Big]
=|\Gamma(2i\nu)|\cos[\nu\ln(2Zr)-\arg\Gamma(2i\nu)] .
\end{equation}
Matching as in (\ref{quant}), with $m=-n$, gives
\begin{equation}
R_n=\frac1{2Z}\exp\frac{\arg\Gamma(2i\nu)-\eta-n\pi}{\nu} .\label{Rn}
\end{equation}

For the shell, $\rho_0=-0.46329$, so $(\zeta\rho_0+1)/\nu=0.42526/0.73414=0.57926$ and $\eta=0.52503$. With $\arg\Gamma(2i\nu)=-1.74753$ the exponent for $n=0$ is $-2.27256/0.73414=-3.0955$. Thus $R_0=0.04525/340=1.331\times10^{-4}$ bohr, or $7.043\times10^{-5}$ angstrom. Integration at finite $R$ gives $1.338\times10^{-4}$ bohr, or $7.080\times10^{-5}$ angstrom, larger by $0.52$ per cent of the formula value. The value $n=-1$ would give $cR\simeq1.3$, where (\ref{Rn}) does not apply.

For the shell the departure radii at finite $R$ also obey an exact condition. Inside, $G=\sin(\sigma r/R)$ with $\sigma=\sqrt{\zeta(\zeta-2cR)}$, and continuity of $rG'/G$ gives $\frac12zK_{2i\nu}'(z)/K_{2i\nu}(z)=\sigma\cot\sigma$ at $z=\sqrt{8ZR}$. Its roots exceed (\ref{Rn}) by the relative amounts $5.2\times10^{-3}$, $7.2\times10^{-5}$, $1.0\times10^{-6}$ and $1.4\times10^{-8}$ for $n=0$ to $3$, each step showing the expected factor of about $72$. Direct integration reproduces the first three; for $n=3$ it returns $1.6\times10^{-8}$, where its own error is no longer negligible. The radius $R_0$ is roughly that of a heavy nucleus. The much smaller radii examine a mathematical limit and describe no nucleus.

\section{Why there is no limit}

Choose any energy $E_*$ in the gap. By (\ref{quant}) it is a level, to leading order, at the radii
\begin{equation}
R=\exp\frac{-\eta-\theta(E_*)-j\pi}{\nu},\qquad j=0,1,2,\ldots,
\end{equation}
which tend to zero. Every gap energy is therefore approached by levels along some sequence of radii. Along a sequence displaced by a fraction of a period, the phase in (\ref{quant}) misses a multiple of $\pi$ by a fixed amount, and levels stay away from $E_*$. Two sequences with the same limit $R=0$ thus have different limiting spectra, so the spectrum has no limit. In the example the lowest levels of the two sequences are $-216218$ and $109940$ eV. Following one labelled level does not help, since it leaves the gap at $R_n>0$.

The shape of the charge enters through $\eta$. It moves the pattern along the $\ln R$ axis and leaves the period unchanged. For a uniformly charged ball, the ratio of two successive departure radii at very small $R$ is $72.188$ for both $s_{1/2}$ and $p_{1/2}$, as $\nu$ depends on $\kappa^2$.

\section{Where a limit does exist}

\subsection{Weaker charge}

For $\zeta<|\kappa|$ let $\gamma=\sqrt{\kappa^2-\zeta^2}$. Near the origin $G=A(r^\gamma+\beta r^{-\gamma})$ and $\zeta F=A[(\kappa+\gamma)r^\gamma+\beta(\kappa-\gamma)r^{-\gamma}]$. Setting $F/G=\rho_0$ at $R$ gives
\begin{equation}
\beta=qR^{2\gamma},\qquad q=-\frac{\zeta\rho_0-\kappa-\gamma}{\zeta\rho_0-\kappa+\gamma} .
\end{equation}
For the shell with $\kappa=-1$ the denominator is $\zeta\cot\zeta+\gamma>0$. So $\beta\to0$, and the cutoff itself selects $r^\gamma$. Near $\beta=0$, $\partial_\beta(F/G)=-(2\gamma/\zeta)r^{-2\gamma}$, and (\ref{D}) gives $-2\gamma A^2\beta'(E)/\zeta=c^{-1}\int(G^2+F^2)dr$. Therefore
\begin{equation}
E-E_0\simeq-\frac{2\gamma cA^2}{\zeta\int_0^\infty(G^2+F^2)\,dr}\,q\,R^{2\gamma} .
\end{equation}

The lowest $s$ level of the limit follows from $G=r^\gamma e^{-\lambda r}$, $F=\tau G$. The $1/r$ terms of (\ref{G}) require $\tau=(\gamma-1)/\zeta$, which also satisfies those of (\ref{F}). The constant terms require $-\lambda=c(1+\varepsilon)\tau=c(1-\varepsilon)/\tau$. Hence $(1-\varepsilon)/(1+\varepsilon)=\tau^2=(1-\gamma)/(1+\gamma)$, so $\varepsilon=\gamma$ and $E_0=c^2\sqrt{1-\zeta^2}$.

For $Z=100$ this is $349385.22$ eV. The shell raises it by $11.27$ eV at $R=3.862\times10^{-6}$ angstrom and by $0.48$ eV at a tenth of that radius. The fitted power of $R$ is $1.3667$, against $2\gamma=1.3675$.

At $\zeta=|\kappa|$ the solutions are $G=g_0+g_1\ln r$. The cutoff fixes $rG'/G=k=\zeta\rho_0-\kappa$ at $R$, so $g_1/g_0=k/(1-k\ln R)$. This tends to zero, and a limit exists, but for $k\ne0$ it is approached as slowly as $1/|\ln R|$.

\subsection{A retuned boundary condition}

For $\zeta>|\kappa|$ one may give up the fixed shape and adjust the ratio $F/G$ at each $R$ so that a chosen energy $E_1$ stays a level. The other levels then satisfy $\theta(E)=\theta(E_1)+m\pi$, which contains no $R$, and a limit exists. With $E_1=0$ the next level is $354494.48$, $353685.66$ and $353678.53$ eV as $R$ falls by factors of $100$, against a limit of $353678.47$ eV. The price is one extra parameter, $E_1$, for each channel with $\zeta>|\kappa|$, which $Z$ does not determine. A point charge with $\zeta>|\kappa|$ is an incomplete specification of the problem.

\section{Notes for implementation}

Integrate (\ref{angle}) inward in $\ln r$ from large $r$, starting at $\varphi=-\frac12\arccos(\varepsilon+\zeta/cr)$, where $\zeta+cr(\varepsilon-\cos2\varphi)=0$. Linearized inward motion about this value has the leading rate $2cr\sin2\varphi<0$, so small starting errors decay. The starting radius must lie beyond the classical turning point, $\varepsilon+\zeta/cr<1$, or this angle does not exist; for $Z=170$ a start at $cr=300$ covers only $N$ below about $13$. Near either edge of the gap an unstable stationary angle lies close by, and a starting error that crosses it shifts the final angle by $\pi$. Inside the charge, replace the term $\zeta$ in (\ref{angle}) by $\zeta\,(r/R)\,w(r/R)$ and integrate outward from $\varphi=0$ for $\kappa<0$ or $-\pi/2$ for $\kappa>0$.

Let $\varphi_{\rm out}$ be the angle at $R$ from the exterior solution and $\varphi_{\rm in}$ the one from the interior solution, and keep both continuous. Levels are the roots of $\varphi_{\rm out}-\varphi_{\rm in}=n\pi$. By (\ref{D}), $\partial_E\varphi_{\rm out}=D/(G^2+F^2)>0$; inside, integration from the origin gives the opposite sign. The difference rises steadily with $E$, so each $n$ has at most one root. The smallest $n$ with a root in the gap increases by one whenever a level leaves.

In (\ref{theta}) use a continuous logarithm of the Gamma function and take $\arg(K+\kappa-N-i\nu)$ between $-\pi$ and $0$; otherwise jumps of $2\pi$ spoil the counting of $m$. A convergence study in $R$ must sample within a period as well as between periods. Radii spaced by $e^{\pi/\nu}$ give the false convergence of the opening example. The numerical output lists the levels and departure radii found by direct integration.

\section*{Values computed for the example and the checks}
\begin{verbatim}
rest energy mc^2 = 510999.0 eV
reduced Compton length = 3.861593e-03 angstrom
Z = 170, zeta = Z alpha = 1.240550, nu = 0.734142
period in ln R, pi/nu = 4.27927; factor in R = 72.1879
shell: limit of F/G at R = -0.463294, eta = 0.525032 rad
lowest three gap levels, shell cutoff (n = label of the lowest):
 R = 2.0000e-04 angstrom, n = 0, E = -215717.6, 295345.6, 429862.9 eV
 R = 2.7705e-06 angstrom, n = 1, E = -216211.2, 293540.8, 429259.2 eV
 R = 3.8380e-08 angstrom, n = 2, E = -216217.7, 293515.8, 429250.8 eV
 R = 5.3166e-10 angstrom, n = 3, E = -216217.8, 293515.5, 429250.7 eV
 phase equation, same sequence: E = -216217.8, 293515.5, 429250.7 eV
 change of lowest level per period shrinks by 72.43
 half period on: R = 4.5172e-09 angstrom, n = 3, E = 109940.0, 382573.2, 454980.8 eV
second level at R = 3.8380e-08 angstrom:
 dE/dlnR by differences = 57437.9 eV
 dE/dlnR from amplitude and norm = 57436.9 eV
departure radii (integration; closed formula; relative difference):
 arg Gamma(2 i nu) = -1.747531 rad
 n = 0: 7.07977e-05; 7.04284e-05 angstrom; 5.2e-03
 n = 1: 9.75696e-07; 9.75625e-07 angstrom; 7.2e-05
 n = 2: 1.35151e-08; 1.35151e-08 angstrom; 1.0e-06
 n = 3: 1.87221e-10; 1.87221e-10 angstrom; 1.6e-08
 first departure radius = 1.3379e-04 bohr
radius ratio, charged ball: s1/2 72.1880, p1/2 72.1880
retuned boundary condition holding one level at E = 0:
 R = 3.8616e-05 angstrom: next level 354494.48 eV
 R = 3.8616e-07 angstrom: next level 353685.66 eV
 R = 3.8616e-09 angstrom: next level 353678.53 eV
 limit from the phase: 353678.47 eV
contrast Z = 100: point-nucleus level 349385.22 eV
 R = 3.8616e-06 angstrom: lowest level 349396.48 eV
 R = 3.8616e-07 angstrom: lowest level 349385.70 eV
 power of R in the shift = 1.3667; 2 gamma = 1.3675
\end{verbatim}
